# Buckling of a clamped circular delamination in a compressed oxide scale

## 1. Situation and result

Many oxide scales grown on a hot alloy, alumina on FeCrAl alloys among them, contract less than the metal when the part cools. Such a scale is left in compression. Where the scale has lost adhesion over a patch, nothing holds it down. A small patch stays flat; a large enough one lifts off as a blister. The question is at what stress a given patch buckles.

The scale is modelled as a uniform, isotropic, linearly elastic film of thickness $h$, Young's modulus $E$ and Poisson ratio $\nu$. The debonded patch is a disc of radius $R\gg h$. The deflection $w$ is positive away from the metal, and the stress $\sigma$ is equal in all in-plane directions and **positive in compression**. The rim is clamped: $w=0$ and $\partial w/\partial r=0$ at $r=R$. Buckling then begins at

$$\sigma_c=\frac{j^2}{12}\,\frac{E}{1-\nu^2}\left(\frac hR\right)^2,\qquad J_1(j)=0,\quad j=3.8317,\quad \frac{j^2}{12}=1.2235. \tag{1}$$

This is the onset of buckling. Growth of the patch and spallation need a fracture criterion as well and are not treated.

## 2. Stress before buckling

Let $\varepsilon=(\alpha_m-\alpha_o)\Delta T$ be the compressive strain imposed by the metal, with $\alpha_m,\alpha_o$ the expansion coefficients of metal and oxide and $\Delta T$ the cooling. The free surface carries no normal stress, so Hooke's law gives $\varepsilon=(\sigma-\nu\sigma)/E$, or

$$\sigma=\frac{E\varepsilon}{1-\nu}. \tag{2}$$

A uniform stress in a flat film needs no traction from the interface to stay in equilibrium. Removing the bond over the disc therefore leaves this state unchanged.

## 3. Energy of a small deflection

Bending strains a layer at height $z$ above the mid-plane by $e_{ab}=-z\,\partial_a\partial_b w$. The plane-stress energy per volume is

$$\frac{E}{2(1-\nu^2)}\left[e_{xx}^2+e_{yy}^2+2\nu e_{xx}e_{yy}+2(1-\nu)e_{xy}^2\right].$$

Since $\int_{-h/2}^{h/2}z^2dz=h^3/12$, the energy per area is $D/2$ times the same bracket with second derivatives of $w$ in place of strains, where

$$D=\frac{Eh^3}{12(1-\nu^2)}. \tag{3}$$

That bracket equals $(\nabla^2w)^2-2(1-\nu)(w_{xx}w_{yy}-w_{xy}^2)$, as expanding the square shows.

Deflection also lengthens the mid-plane. With in-plane displacement $\mathbf u$, the areal strain is $\nabla\!\cdot\mathbf u+\tfrac12|\nabla w|^2$, and against the compression it changes the energy by $-\sigma h$ times its integral. The term $\nabla\!\cdot\mathbf u$ integrates to zero because $\mathbf u=0$ at the rim. The remaining stretching energy is quadratic in the added strain. It is least when $\mathbf u$ is of order $w^2$, and is then of order $w^4$. To second order in $w$,

$$2U=D\!\int\!\left[(\nabla^2w)^2-2(1-\nu)(w_{xx}w_{yy}-w_{xy}^2)\right]dA-\sigma h\!\int|\nabla w|^2dA .$$

The second term in the bracket is a divergence:

$$w_{xx}w_{yy}-w_{xy}^2=\partial_x(w_xw_{yy})-\partial_y(w_xw_{xy}).$$

Its integral is a rim integral proportional to $w_x$, which vanishes at a clamped rim. Hence

$$2U=D\int(\nabla^2w)^2dA-\sigma h\int|\nabla w|^2dA, \tag{4}$$

and $\nu$ enters only through $D$. The flat state is stable as long as $U>0$ for every admissible $w\neq0$. The threshold is therefore the minimum over clamped shapes

$$\frac{\sigma_ch}{D}=\min_w\frac{\int(\nabla^2w)^2dA}{\int|\nabla w|^2dA}. \tag{5}$$

## 4. Buckling modes

Vary $w$ by $\delta w$, with $\delta w=\partial_r\delta w=0$ at the rim. Two integrations by parts turn $\int\nabla^2w\,\nabla^2\delta w\,dA$ into $\int\delta w\,\nabla^4w\,dA$; one turns $\int\nabla w\cdot\nabla\delta w\,dA$ into $-\int\delta w\,\nabla^2w\,dA$. Stationarity of (4) gives

$$\nabla^4w+q^2\nabla^2w=0,\qquad q^2=\frac{\sigma h}{D}. \tag{6}$$

Set $u=\nabla^2w$. Then (6) reads $\nabla^2u=-q^2u$. The combination $v=w+u/q^2$ is harmonic, because $\nabla^2v=u-u=0$. So $w=v-u/q^2$ is a harmonic function plus a solution of the Helmholtz equation. For angular order $n$, the parts finite at the centre are $r^n$ and $J_n(qr)$:

$$w=\left[A J_n(qr)+C(r/R)^n\right]\cos n\theta .$$

With $k=qR$, the two rim conditions are

$$AJ_n(k)+C=0,\qquad AkJ_n'(k)+nC=0 .$$

Substituting $C=-AJ_n(k)$ in the second gives $kJ_n'(k)-nJ_n(k)=0$, since $A=0$ would make $w$ vanish. To simplify this, use the series

$$J_n(x)=\sum_{m\ge0}\frac{(-1)^m(x/2)^{2m+n}}{m!\,(m+n)!}.$$

Term-by-term differentiation gives two identities:

$$\frac{d}{dx}\left[x^{-n}J_n\right]=-x^{-n}J_{n+1},\qquad \frac{d}{dx}\left[x^{n+1}J_{n+1}\right]=x^{n+1}J_n. \tag{7}$$

In the first, the $m=0$ term drops out and the index shifts by one, which produces the minus sign. Expanding its left side gives $xJ_n'-nJ_n=-xJ_{n+1}$, so the rim condition becomes

$$J_{n+1}(k)=0,\qquad k>0. \tag{8}$$

The root $k=0$ is excluded: at $q=0$, (4) contains bending energy alone, and a clamped plate then has no deflection.

The lowest root belongs to $n=0$. To see this, let $x_n$ be the first positive zero of $J_n$. On $0<x<x_n$ the function $J_n$ is positive, so by the second identity $x^{n+1}J_{n+1}$ rises from zero and is still positive at $x_n$. Hence $x_{n+1}>x_n$, and the smallest root in (8) is $j=x_1$. Then $\sigma_ch/D=j^2/R^2$, and inserting (3) yields (1):

$$\sigma_c=\frac{j^2}{R^2h}\,\frac{Eh^3}{12(1-\nu^2)}=\frac{j^2}{12}\,\frac{E}{1-\nu^2}\frac{h^2}{R^2}.$$

The dimensionless loads $\sigma hR^2/D$ for $n=0,1,2$ are 14.68, 26.37 and 40.71. Finite elements built from the bending energy, without Bessel functions, reproduce them to within one part in $10^4$ for $\nu=0$, 0.25 and 0.45.

**A check by hand.** With $x=r/R$, the clamped shape $w=(1-x^2)^2$ has $w'=-4x(1-x^2)$ and $\nabla^2w=16x^2-8$. Substituting $s=x^2$, the quotient (5) in units of $1/R^2$ is

$$\frac{\int_0^1x(16x^2-8)^2dx}{\int_0^1 16x^3(1-x^2)^2dx}=\frac{32\int_0^1(2s-1)^2ds}{8\int_0^1s(1-s)^2ds}=\frac{32/3}{2/3}=16 .$$

By (5) this is an upper bound. It lies 9% above $j^2=14.68$.

## 5. Contact with the metal, and other outlines

The metal forbids $w<0$, which (5) ignored. The critical mode is

$$w\propto J_0(jr/R)-J_0(j),\qquad w'\propto-\frac jR J_1(jr/R).$$

Its slope is negative for $0<r<R$, so $w$ falls steadily to zero at the rim and is positive inside. Restricting the shapes in (5) cannot lower the minimum, and the minimising shape is allowed. Contact therefore leaves $\sigma_c$ unchanged.

The same reasoning brackets a patch that is not circular. Suppose it contains a disc of radius $a$ and fits inside one of radius $b$. The mode of the inner disc, continued by zero, is an admissible shape for the patch, and every admissible shape of the patch, continued by zero, is admissible for the outer disc. Therefore $\sigma_c(b)\le\sigma_c^{\rm patch}\le\sigma_c(a)$, for a clamped rim.

## 6. Critical radius and critical cooling

Equating (1) and (2) and cancelling $E/(1-\nu)$ gives

$$\left(\frac{R_c}{h}\right)^2=\frac{j^2}{12(1+\nu)\varepsilon},\qquad \Delta T_c=\frac{j^2}{12(1+\nu)(\alpha_m-\alpha_o)}\left(\frac hR\right)^2. \tag{9}$$

The first form gives the smallest disc that buckles at a given strain, the second the cooling at which a given disc buckles. The modulus drops out for a clamped rim and a thick metal if the stress is purely thermal and elastic; growth stress, creep, a compliant rim or a thin metal sheet spoils the cancellation. If the expansion coefficients vary with temperature, $\varepsilon$ is the accumulated difference in contraction.

**Example.** An alumina scale with $h=3$ µm on a FeCrAl-type alloy cools by 1000 K. Rough typical values are $E=380$ GPa, $\nu=0.25$, $\alpha_o=8.5$ ppm/K and $\alpha_m=15$ ppm/K. Then

$$\varepsilon=6.5\times10^{-6}\times1000=0.0065,\qquad \sigma=\frac{380\times0.0065}{0.75}=3.29\ \text{GPa},$$

$$\frac{R_c}{h}=\sqrt{\frac{1.2235}{1.25\times0.0065}}=12.27,\qquad R_c=36.8\ \text{µm}.$$

With $h$ and the material constants held fixed:

| $R$ (µm) | $\sigma_c$ (GPa) | $\Delta T_c$ (K) |
|---|---|---|
| 30 | 4.96 | 1506 |
| 40 | 2.79 | 847 |
| 60 | 1.24 | 376 |
| 100 | 0.45 | 136 |

In this model the 30 µm disc stays flat through the whole cooling, while the 60 µm disc buckles after little more than a third of it. The digits serve to follow the arithmetic; with rough inputs, and a rim correction that Section 7 puts at up to about 16% for $R=R_c$, they are not all significant.

## 7. The rim is not rigid

The film beyond the rim is bonded to an elastic body and can rotate slightly. Treat it as a beam on a foundation of stiffness $K$ per area, and define a length $\ell$ by $K=4D/\ell^4$. With $t=(r-R)/\ell$, and with ring curvature and the compressive load neglected in the attached part, $Dw''''+Kw=0$ has the decaying solution

$$w=e^{-t}(a\cos t+b\sin t).$$

At $t=0$ its derivatives with respect to $r$ are

$$w'=\frac{b-a}{\ell},\qquad w''=-\frac{2b}{\ell^2},\qquad w'''=\frac{2(a+b)}{\ell^3}.$$

The disc carries no net vertical force, so none crosses the rim. In the present approximation this means $w'''=0$, hence $b=-a$ and

$$w''=-w'/\ell\quad\text{at } r=R. \tag{10}$$

Inside the disc, the same force balance at each radius is $(\nabla^2w)'+q^2w'=0$. This is Bessel's equation of order one for the slope, so $w'\propto J_1(qr)$. A uniform lift of the rim does not enter. Slope and bending moment are continuous, hence so is $w''$, and (10) becomes

$$J_1(k)+\frac{\ell}{R}\,kJ_1'(k)=0. \tag{11}$$

For small $\ell/R$, put $k=j+\delta$. To first order $J_1'(j)\,\delta+(\ell/R)\,jJ_1'(j)=0$, so $\delta=-j\ell/R$. At fixed $R$ the critical stress, proportional to $k^2$, is multiplied by $1-2\ell/R$.

**Estimate of $\ell$.** Write $E'=E/(1-\nu^2)$ for each material. Half the film thickness contributes a compliance of about $h/(2E_o')$. For the metal, consider a pull $p\cos\beta x$ on a half-space $z>0$. The stress function $-(p/\beta^2)(1+\beta z)e^{-\beta z}\cos\beta x$ gives

$$\sigma_{zz}=p(1+\beta z)e^{-\beta z}\cos\beta x,\qquad \sigma_{xx}=p(1-\beta z)e^{-\beta z}\cos\beta x,$$

here positive in tension, with no shear at the surface. In plane strain $e_{zz}=[\sigma_{zz}-\nu_m\sigma_{xx}/(1-\nu_m)]/E_m'$. Integrated over depth, $\sigma_{xx}$ gives zero and $\sigma_{zz}$ gives $(2p/\beta)\cos\beta x$, so the compliance is $2/(E_m'\beta)$. Taking $\beta=1/\ell$ and adding the compliances gives, with $b_0=h/\ell$,

$$\frac{b_0^4}{3}=\left[\frac12+\frac{2}{b_0}\frac{E_o'}{E_m'}\right]^{-1}. \tag{12}$$

Choosing a single wavenumber and half the film thickness makes this an estimate. The foundation also resists only vertical motion. The real metal holds the underside of the film sideways as well, which hinders rotation, so (12) tends to overstate $\ell$.

For a metal with $E_m=200$ GPa and $\nu_m=0.30$, $E_o'/E_m'=1.84$ and (12) gives $\ell=1.11h=3.3$ µm. At $R=36.8$ µm, (11) lowers the critical stress to 0.84 of the clamped value; the first-order form gives 0.82. Finite elements that keep ring curvature and the load in the attached film also give 0.84. They use the same $K$, so they test (11) but not (12). With this $\ell$, the onset radius at the example's stress falls from 36.8 to 33.4 µm. Since (12) overstates $\ell$, the real shift is smaller. In full axisymmetric elasticity, with the film bonded to the metal beyond the rim, the factor for these moduli is about 0.90 instead of 0.84. That corresponds to $\ell\approx0.7h$ and an onset radius near 35 µm.

## 8. Other corrections

**Transverse shear.** Let $\varphi$ be the rotation of the cross-section, $N=\sigma h$, and $S$ the shear stiffness. A parabolic shear stress carrying force $Q$ stores $\tfrac65Q^2/(2Gh)$ per area, so $S=\tfrac56Gh$, with $G=E/[2(1+\nu)]$. For the axisymmetric mode, bending acts on $\varphi$, shear adds $S(w'-\varphi)^2$ to the integrand of $2U$, and the load adds $-Nw'^2$. Varying $w'$ and $\varphi$ in turn gives

$$S(w'-\varphi)=Nw',\qquad D\left(\varphi''+\frac{\varphi'}r-\frac{\varphi}{r^2}\right)+S(w'-\varphi)=0 .$$

The first gives $w'=\varphi/(1-N/S)$. The second is then Bessel's equation with $\varphi(R)=0$, so $N/(1-N/S)=Dj^2/R^2\equiv N_0$, and

$$N=\frac{N_0}{1+N_0/S}. \tag{13}$$

With $G=152$ GPa, the stress drop at $R_c$ is 2.5%. Since $N_0/S\propto(h/R)^2$, the correction grows quickly for smaller discs.

**Initial lift.** Suppose the unstressed film already has the shape $w_0$ of the critical mode, and deflects further by $cw_0$. Equilibrium is $D\nabla^4(cw_0)+\sigma h\nabla^2[(1+c)w_0]=0$. The mode obeys $D\nabla^4w_0=-\sigma_ch\nabla^2w_0$, so $c\,\sigma_c=(1+c)\sigma$ and

$$1+c=\frac{1}{1-\sigma/\sigma_c}. \tag{14}$$

In this linear theory the lift doubles at $0.5\sigma_c$ and grows tenfold at $0.9\sigma_c$. Stretching of the mid-plane, neglected here, slows the growth, so the closer $\sigma$ is to $\sigma_c$, the smaller the lift must be compared with $h$ for (14) to hold. Such a film has no sharp threshold: it rises gradually, and $\sigma_c$ marks where the linear growth diverges.

**Finite metal.** For a sheet of thickness $H$ oxidised on both faces, force balance is $2h\sigma=H\sigma_m$, with $\sigma_m$ the tension in the metal. With $B=E/(1-\nu)$ for each material, the strains share the mismatch: $\sigma/B_o+\sigma_m/B_m=\varepsilon$. Eliminating $\sigma_m$ gives

$$\sigma=\frac{B_o\varepsilon}{1+2hB_o/(HB_m)} .$$

For $H=1$ mm the film stress is 1.1% below (2). For a thinner sheet the reduction is larger. The formula holds only while the metal stays elastic, which a thin foil under high tension may not do.

**Growth stress.** A compressive growth stress adds to $\sigma$, and $R_c\propto\sigma^{-1/2}$. A rough 0.5 GPa lowers the clamped critical radius from 36.8 to 34.3 µm.

## 9. Use for real scales

Scales a few micrometres thick with compressive stresses of a few GPa are a realistic regime for alumina on such alloys. Which correction matters most depends on the disc. At the example's $R_c$, rim rotation lowers the critical stress by about 10% (16% with the cruder estimate (12)), and a growth stress of 0.5 GPa supplies about 15% of the clamped critical stress. For wider discs the rim matters less and growth stress more: at $R=100$ µm the clamped $\sigma_c$ is only 0.45 GPa, so that growth stress would buckle the disc before any cooling. Rim rotation, shear and a compressive growth stress (a tensile one acts the other way) all reduce the radius at onset, so the clamped $R_c$ is not a conservative limit on tolerable defect size. Real interfaces are also uneven, so a blister may rise gradually, as in (14), instead of at a sharp threshold, and creep during cooling can reduce the stress below (2) by an amount that depends on the cooling history.

For implementation, use (1) or (9) for a first estimate and (11) when $\ell/R$ is not negligible, bearing in mind that (12) gives too large an $\ell$ for the moduli of the example. If the stress is measured, use it directly in place of (2). The numerical output below lists the inputs and results to more digits than the rough material data justify.

## Calculated quantities

```
INPUTS (rough typical values)
oxide modulus = 380 GPa, Poisson ratio = 0.25
metal modulus = 200 GPa, Poisson = 0.30
expansion of oxide = 8.5 ppm/K
expansion of metal = 15.0 ppm/K
cooling = 1000 K
oxide thickness = 3.0 um
metal thickness = 1.0 mm
growth stress = 0.5 GPa
BUCKLING LOADS sigma h R^2/D (dimensionless)
n=0: Bessel root 3.8317, its square 14.6820, finite elements 14.6820
n=1: Bessel root 5.1356, its square 26.3746, finite elements 26.3746
n=2: Bessel root 6.3802, its square 40.7065, finite elements 40.7065
coefficient j^2/12 = 1.2235
finite-element coefficient = 1.2235
load from trial shape = 16.0000
coefficient from trial shape = 1.3333
J0(j) = -0.4028
largest mode-shape difference = 4.9e-07 of centre height
EXAMPLE
mismatch strain = 0.650 percent
thermal stress = 3.293 GPa
bending stiffness D = 0.912 uN m
critical radius / thickness = 12.27
critical radius = 36.81 um
R = 30 um: critical stress 4.959 GPa, cooling needed 1506 K
R = 40 um: critical stress 2.790 GPa, cooling needed 847 K
R = 60 um: critical stress 1.240 GPa, cooling needed 376 K
R = 100 um: critical stress 0.446 GPa, cooling needed 136 K
NEGLECTED EFFECTS (at the critical radius)
plane-strain modulus ratio oxide/metal = 1.844
rim decay length / thickness = 1.113
rim decay length = 3.34 um
soft/clamped stress, rim formula = 0.839
soft/clamped stress, finite elements = 0.840
first-order estimate 1-2l/R = 0.819
critical radius with soft rim = 33.44 um
oxide shear modulus = 152.0 GPa
stress drop from shear = 2.53 percent
stress drop from finite metal = 1.05 percent
critical radius with growth stress = 34.30 um
initial lift grows at 0.5 sigma_c by 2.00 times
initial lift grows at 0.9 sigma_c by 10.00 times
```
